# Equal Light Doses, Unequal Threshold Shifts: Photohole Trapping with Thermal Release: test program

```python
"""
Result under test: constant light exposures of equal dose, with hole capture
proportional to intensity and first-order thermal release, leave the charge
    N / N_D = (1 - exp(-x)) / x,     x = duration / release time,
at the end of the light. This falls with x: dimmer and longer leaves less.
N   : trapped holes per area;  N_D : the same without any release.
Threshold shift = -q N / C_i, C_i = insulator capacitance per area.
Also tested: nonlinear capture and release, the reversal at a common readout
time, and the failure of the ordering for capture sublinear in intensity.
Numerical integrations use N in units of N_D and time in release times.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

q, k_B, eps0 = const.e, const.k, const.epsilon_0


def integrate_charge(x, capture=lambda n: 1.0, release=lambda n: n,
                     rate=None, start=0.0):
    """Integrate dn/ds = rate*capture(n) - release(n) from s=0 to s=x.
    The default rate 1/x keeps the light dose fixed."""
    light = 1.0 / x if rate is None else rate
    solution = solve_ivp(
        lambda s, y: [light * capture(y[0]) - release(y[0])],
        (0.0, x), [start], method="LSODA", rtol=1e-10, atol=1e-12)
    assert solution.success
    return solution.y[0, -1]


def retained(x):
    """Derived retained fraction N/N_D at the end of the exposure."""
    return -np.expm1(-x) / x


# ---------- device and light: rough typical or chosen round values ----------
temperature = 333.15            # K
barrier = 1.0                   # eV, thermal release
attempt = 1e12                  # 1/s
wavelength = 340e-9             # m
gap = 3.3                       # eV, rough optical gap of TiO2 film
dose = 30e-3                    # J/cm2
t_bright, t_dim = 300.0, 3000.0  # s
trap_yield = 4e-6               # trapped holes per incident photon
d_ins, eps_r = 100e-9, 3.9      # m, SiO2
gate_voltage = 20.0             # V, magnitude of negative gate bias

kT = k_B * temperature / q                       # eV
tau = np.exp(barrier / kT) / attempt             # s
photon_energy = const.h * const.c / wavelength   # J
assert photon_energy / q > gap
N_D = trap_yield * dose / photon_energy          # 1/cm2
C_i = eps_r * eps0 / d_ins                       # F/m2
shift_D = -q * N_D * 1e4 / C_i                   # V, no release
x_b, x_d = t_bright / tau, t_dim / tau
f_b, f_d = retained(x_b), retained(x_d)

# ---------- closed form, ordering and limits against integration ----------
x_grid = np.geomspace(0.01, 30, 15)
numeric = np.array([integrate_charge(x) for x in x_grid])
assert np.allclose(numeric, retained(x_grid), rtol=1e-6)
assert np.all(np.diff(numeric) < 0)
assert abs((1 - numeric[0]) / (x_grid[0] / 2) - 1) < 0.01
assert abs(numeric[-1] * x_grid[-1] - 1) < 1e-6

# ---------- ordering for random nonlinear capture and release ----------
rng = np.random.default_rng(4)
for _ in range(25):
    limit, slope = rng.uniform(0.3, 3), rng.uniform(-0.3, 2)
    power, strength = rng.uniform(1, 3), rng.uniform(0.3, 2)
    short = rng.uniform(0.05, 2)
    long = short * rng.uniform(1.2, 20)

    def capture_law(n):
        return (1 - n / limit) * (1 + slope * n)

    def release_law(n):
        return strength * max(n, 0.0) ** power

    left_bright = integrate_charge(short, capture_law, release_law)
    left_dim = integrate_charge(long, capture_law, release_law)
    assert left_bright > left_dim + 1e-8

# finite number of traps: derived closed form against integration
for filling in (0.05, 1.0, 4.0):
    for x in (0.2, 3.0):
        direct = integrate_charge(x, lambda n: 1 - filling * n)
        assert abs(direct - retained(x + filling)) < 1e-7

# release growing as intensity squared must reverse the ordering
strong_b = integrate_charge(0.3, release=lambda n: n / 0.3**2)
strong_d = integrate_charge(3.0, release=lambda n: n / 3.0**2)
assert strong_b < strong_d

# ---------- dark delay and readout at a common clock time ----------
for x_short in (0.05, 0.5, 2.0):
    at_end = integrate_charge(x_short)
    later = integrate_charge(3.0 - x_short, rate=0.0, start=at_end)
    formula = np.exp(-3.0) * np.expm1(x_short) / x_short
    assert abs(later - formula) < 1e-7
    assert later < integrate_charge(3.0)
common_b = np.exp(-x_d) * np.expm1(x_b) / x_b
wait = tau * np.log(f_b / f_d)
assert abs(integrate_charge(wait / tau, rate=0.0, start=f_b) - f_d) < 1e-7
delayed_b = integrate_charge(0.7, rate=0.0, start=f_b)
delayed_d = integrate_charge(0.7, rate=0.0, start=f_d)
assert abs(delayed_b / delayed_d - f_b / f_d) < 1e-6

# ---------- capture proportional to the square root of intensity ----------
gamma = 0.5
x_peak = brentq(lambda x: gamma * np.expm1(x) - x, 0.1, 5)
search = minimize_scalar(lambda x: -integrate_charge(x, rate=x**-gamma),
                         bounds=(0.1, 5), method="bounded",
                         options={"xatol": 1e-6})
assert abs(search.x - x_peak) < 1e-3
root_ratio = (integrate_charge(x_d, rate=x_d**-gamma)
              / integrate_charge(x_b, rate=x_b**-gamma))
assert root_ratio > 1

# ---------- threshold shift from Poisson's equation ----------
# Distance u runs from channel to gate; the channel state is kept unchanged,
# so the extra potential and its slope vanish at u = 0.
depth = 1e-9                                     # m, mean depth of charge
u = np.linspace(0, d_ins, 20001)
density = q * N_D * 1e4 * np.exp(-u / depth) / depth
slope_u = cumulative_trapezoid(-density / (eps_r * eps0), u, initial=0)
poisson_shift = np.trapezoid(slope_u, u) if hasattr(np, "trapezoid") \
    else np.trapz(slope_u, u)
assert abs(poisson_shift / (shift_D * (1 - depth / d_ins)) - 1) < 1e-4

# ---------- sizes of neglected effects ----------
trap_density = 5e12                              # 1/cm2, rough
fill_part = N_D / trap_density
field_part = abs(shift_D) / gate_voltage


def loaded_capture(n):
    return (1 - fill_part * n) * (1 - field_part * n)


load_b = integrate_charge(x_b, loaded_capture)
load_d = integrate_charge(x_d, loaded_capture)
assert load_b > load_d

# upper bound: whole field of trapped charge acts over the charge depth
barrier_change = abs(shift_D) / d_ins * depth    # eV at N = N_D
shifted = {}
for sign in (1, -1):
    def field_release(n, sign=sign):
        return n * np.exp(sign * barrier_change * n / kT)
    shifted[sign] = (integrate_charge(x_b, release=field_release),
                     integrate_charge(x_d, release=field_release))
    assert shifted[sign][0] > shifted[sign][1]

spread = 0.05                                    # eV, standard deviation


def spread_retained(x):
    def weighted(z):
        return (np.exp(-z * z / 2) / np.sqrt(2 * np.pi)
                * retained(x * np.exp(-z * spread / kT)))
    return quad(weighted, -8, 8, epsabs=1e-10, limit=200)[0]


spread_b, spread_d = spread_retained(x_b), spread_retained(x_d)
assert spread_b > spread_d

I_b, I_d = dose / t_bright, dose / t_dim         # W/cm2
heating = I_b * 1e4 / 10.0                       # K, air cooling 10 W/m2K
rate_change = barrier * heating / (kT * temperature)
assert rate_change < 1

film, absorption = 40e-7, 1e5                    # cm, 1/cm, rough
lifetime, two_body = 1e-6, 1e-10                 # s, cm3/s, rough
generation = I_b / photon_energy * -np.expm1(-absorption * film) / film
holes = generation * lifetime                    # 1/cm3
two_body_part = two_body * holes * lifetime
band_states = 2 * (2 * np.pi * const.m_e * k_B * temperature
                   / const.h**2) ** 1.5 * 1e-6   # 1/cm3, free mass

field = gate_voltage / d_ins                     # V/m
tunnel_barrier, tunnel_mass = 3.0 * q, 0.4 * const.m_e   # rough
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass) * tunnel_barrier**1.5
                   / (3 * q * const.hbar * field))
prefactor = (q**3 * field**2 * const.m_e
             / (8 * np.pi * const.h * tunnel_mass * tunnel_barrier))
log_leak = (np.log10(prefactor * t_dim / (q * N_D * 1e4))
            - tunnel_exponent / np.log(10))
assert log_leak < -6

tau_300 = np.exp(barrier * q / (k_B * 300.0)) / attempt
cool_b, cool_d = retained(t_bright / tau_300), retained(t_dim / tau_300)

# ---------- printed numbers ----------
print(f"Temperature: {temperature:.2f} K; kT: {kT:.5f} eV")
print(f"Release barrier: {barrier:.2f} eV; attempt rate: {attempt:.0e} 1/s")
print(f"Release time: {tau:.0f} s")
print(f"Wavelength: {wavelength*1e9:.0f} nm; photon: {photon_energy/q:.3f} eV")
print(f"Rough TiO2 gap: {gap:.1f} eV")
print(f"Dose: {dose*1e3:.0f} mJ/cm2 = {dose/photon_energy:.3e} photons/cm2")
print(f"Trapped holes per photon: {trap_yield:.1e}")
print(f"SiO2: {d_ins*1e9:.0f} nm, relative permittivity {eps_r:.1f}")
print(f"Insulator capacitance: {C_i*1e5:.2f} nF/cm2")
print(f"Charge without release N_D: {N_D:.3e} 1/cm2")
print(f"Shift without release: {shift_D:.3f} V")
print(f"Bright: {I_b*1e6:.0f} uW/cm2 for {t_bright:.0f} s, x = {x_b:.4f}")
print(f"Dim: {I_d*1e6:.0f} uW/cm2 for {t_dim:.0f} s, x = {x_d:.4f}")
print(f"Retained fraction: bright {f_b:.4f}, dim {f_d:.4f}")
print(f"Trapped: bright {f_b*N_D:.3e}, dim {f_d*N_D:.3e} 1/cm2")
print(f"Shift: bright {f_b*shift_D:.3f} V, dim {f_d*shift_D:.3f} V")
print(f"Ratio of shifts, dim/bright: {f_d/f_b:.3f}")
for t in (30.0, 300.0, 3000.0, 30000.0):
    print(f"Same dose in {t:.0f} s: shift {retained(t/tau)*shift_D:.3f} V")
print(f"Both read {t_dim:.0f} s after common start:")
print(f"  bright {common_b*shift_D:.3f} V, dim {f_d*shift_D:.3f} V")
print(f"Dark wait for bright to reach dim end value: {wait:.0f} s")
print(f"Square-root capture: peak at x = {x_peak:.4f}, {x_peak*tau:.0f} s")
print(f"Square-root capture: charge ratio dim/bright {root_ratio:.3f}")
print(f"At 300 K: release time {tau_300:.3e} s")
print(f"At 300 K: bright {cool_b*shift_D:.4f} V, dim {cool_d*shift_D:.4f} V")
print(f"At 300 K: dim below bright by {100*(1-cool_d/cool_b):.2f} %")
print(f"Rough trap density: {trap_density:.1e} 1/cm2")
print(f"N_D / trap density: {100*fill_part:.1f} %")
print(f"Shift without release / gate bias: {100*field_part:.1f} %")
print("Shifts with trap filling and field feedback:")
print(f"  bright {load_b*shift_D:.3f} V, dim {load_d*shift_D:.3f} V")
print(f"Charge depth: {depth*1e9:.0f} nm; shift cut {100*depth/d_ins:.1f} %")
print(f"Largest field change of barrier: {barrier_change*1e3:.2f} meV")
for sign, word in ((1, "lowered"), (-1, "raised")):
    b, d = shifted[sign]
    print(f"  barrier {word}: {b*shift_D:.3f} V, dim {d*shift_D:.3f} V")
print(f"Barrier spread, standard deviation: {spread*1e3:.0f} meV")
print(f"  bright {spread_b*shift_D:.3f} V, dim {spread_d*shift_D:.3f} V")
print(f"Heating by bright light, air cooled at 10 W/m2K: {heating:.2f} K")
print(f"  release rate change: {100*rate_change:.2f} %")
print(f"Film {film*1e7:.0f} nm, absorption {absorption:.0e} 1/cm (rough)")
print(f"Hole lifetime {lifetime:.0e} s, two-body {two_body:.0e} cm3/s (rough)")
print(f"Free holes in bright light: {holes:.2e} 1/cm3")
print(f"Two-body / one-body recombination: {100*two_body_part:.3f} %")
print(f"Free holes / band density of states: {holes/band_states:.1e}")
print(f"Gate bias: -{gate_voltage:.0f} V; field: {field*1e-8:.1f} MV/cm")
print(f"Field / rough SiO2 breakdown of 10 MV/cm: {field/1e9:.2f}")
print(f"Tunnelling: barrier {tunnel_barrier/q:.1f} eV, mass 0.4 (rough)")
print(f"  exponent {tunnel_exponent:.0f}; log10(leaked/N_D) {log_leak:.0f}")
print("PASS")
```

Output:

```
Temperature: 333.15 K; kT: 0.02871 eV
Release barrier: 1.00 eV; attempt rate: 1e+12 1/s
Release time: 1342 s
Wavelength: 340 nm; photon: 3.647 eV
Rough TiO2 gap: 3.3 eV
Dose: 30 mJ/cm2 = 5.135e+16 photons/cm2
Trapped holes per photon: 4.0e-06
SiO2: 100 nm, relative permittivity 3.9
Insulator capacitance: 34.53 nF/cm2
Charge without release N_D: 2.054e+11 1/cm2
Shift without release: -0.953 V
Bright: 100 uW/cm2 for 300 s, x = 0.2236
Dim: 10 uW/cm2 for 3000 s, x = 2.2360
Retained fraction: bright 0.8961, dim 0.3994
Trapped: bright 1.840e+11, dim 8.204e+10 1/cm2
Shift: bright -0.854 V, dim -0.381 V
Ratio of shifts, dim/bright: 0.446
Same dose in 30 s: shift -0.942 V
Same dose in 300 s: shift -0.854 V
Same dose in 3000 s: shift -0.381 V
Same dose in 30000 s: shift -0.043 V
Both read 3000 s after common start:
  bright -0.114 V, dim -0.381 V
Dark wait for bright to reach dim end value: 1084 s
Square-root capture: peak at x = 1.2564, 1686 s
Square-root capture: charge ratio dim/bright 1.410
At 300 K: release time 6.299e+04 s
At 300 K: bright -0.9507 V, dim -0.9306 V
At 300 K: dim below bright by 2.11 %
Rough trap density: 5.0e+12 1/cm2
N_D / trap density: 4.1 %
Shift without release / gate bias: 4.8 %
Shifts with trap filling and field feedback:
  bright -0.819 V, dim -0.370 V
Charge depth: 1 nm; shift cut 1.0 %
Largest field change of barrier: 9.53 meV
  barrier lowered: -0.833 V, dim -0.350 V
  barrier raised: -0.871 V, dim -0.415 V
Barrier spread, standard deviation: 50 meV
  bright -0.760 V, dim -0.416 V
Heating by bright light, air cooled at 10 W/m2K: 0.10 K
  release rate change: 1.05 %
Film 40 nm, absorption 1e+05 1/cm (rough)
Hole lifetime 1e-06 s, two-body 1e-10 cm3/s (rough)
Free holes in bright light: 1.41e+13 1/cm3
Two-body / one-body recombination: 0.141 %
Free holes / band density of states: 4.8e-07
Gate bias: -20 V; field: 2.0 MV/cm
Field / rough SiO2 breakdown of 10 MV/cm: 0.20
Tunnelling: barrier 3.0 eV, mass 0.4 (rough)
  exponent 112; log10(leaked/N_D) -31
PASS
```
